\section*{Double peak in the impurity resistivity: a two-level model}

\textbf{General statement.} A free-electron host with $Z$ conduction electrons per atom stands for Cu. It holds an atomic fraction $c$ of independent, elastically scattering 3d impurities. In SI units, with phase shifts $\delta_l$ at $E_F$ equal for both spins,
\begin{equation}
\Delta\rho=\frac{4\pi\hbar c}{Ze^2k_F}\,S,\qquad S=\sum_{l\ge0}(l+1)\sin^2(\delta_l-\delta_{l+1}).
\end{equation}
The Friedel sum rule fixes the screening charge, $\Delta Z=(2/\pi)\sum_l(2l+1)\delta_l$. If only $\delta_2$ is nonzero, $S=(2+3)\sin^2\delta_2$ and $\Delta Z=N_d=10\,\delta_2/\pi$, so
\begin{equation}
S=5\sin^2(\pi N_d/10),
\end{equation}
with one peak, at $N_d=5$.

Now split the spins. Half the moments point up and half down, without spin flips. Each conduction spin then meets both kinds of impurity equally often, and the rates average:
\begin{equation}
S=\tfrac52\left[\sin^2(\pi N_\uparrow/5)+\sin^2(\pi N_\downarrow/5)\right].
\end{equation}

\textbf{Model.} Take two fivefold levels, $E_{\uparrow,\downarrow}=E_d\mp s\Gamma$, in a wide flat band that gives each the half-width $\Gamma$. The host has no d level. The scattering matrix element is
\begin{equation}
e^{2i\delta_\sigma}=1-\frac{2i\Gamma}{E_F-E_\sigma+i\Gamma}
\;\Rightarrow\;\cot\delta_\sigma=\frac{E_\sigma-E_F}{\Gamma},\quad 0<\delta_\sigma<\pi .
\end{equation}
Filling the Lorentzian level density up to $E_F$ gives $N_\sigma=5\delta_\sigma/\pi$, the Friedel rule for each spin. With $x=(E_d-E_F)/\Gamma$, equation (3) becomes
\begin{equation}
S(x)=\frac52\left[\frac1{1+(x-s)^2}+\frac1{1+(x+s)^2}\right].
\end{equation}

\textbf{Peaks.} Put $r=1+s^2+x^2$. Then
\begin{equation}
S=\frac{5}{r+4s^2(1+s^2)/r-4s^2}.
\end{equation}
The denominator is smallest at $r=2s\sqrt{1+s^2}$. This exceeds the lowest possible $r=1+s^2$ if $s>1/\sqrt3$, and then
\begin{equation}
x_p^2=2s\sqrt{1+s^2}-1-s^2,\quad S(\pm x_p)=\frac54\left(1+\sqrt{1+1/s^2}\right),\quad S(0)=\frac5{1+s^2}.
\end{equation}
For $s\le1/\sqrt3$ there is one peak, at $x=0$. At fixed $s$, $N_d=N_\uparrow+N_\downarrow$ falls steadily with $x$, so the number of peaks is the same along the series, with $N_d$ treated as continuous. For $s\to\infty$ the peaks move to $N_d=5/2$ and $15/2$, with height $5/2$.

\textbf{Room temperature.} Let an energy-independent phonon rate, much larger than the impurity rate, add to it. Keep all other factors at their $E_F$ values. To first order in $c$, $S$ is replaced by
\begin{equation}
\bar S(x)=\int_{-\infty}^{\infty}\frac{S(x-tk_BT/\Gamma)}{4\cosh^2(t/2)}\,dt .
\end{equation}

\textbf{Numbers.} Assumed model parameters: $Z=1$, $k_F=14$ nm$^{-1}$, $\Gamma=0.5$ eV, $s=3$, phonon resistivity 20 n$\Omega\,$m. Conditions: $T=300$ K, $c=0.01$\%. The phonon resistivity is more than ten times each $\Delta\rho$ in the table, as the first-order result for $\bar S$ requires. The $N_\sigma$ are zero-temperature fillings; $\Delta\rho$ uses $\bar S$. Here $x_p=3.00$.

\begin{center}
\begin{tabular}{lcccccc}
$x$ & $N_\uparrow$ & $N_\downarrow$ & $N_d$ & $S$ & $\bar S$ & $\Delta\rho$ (n$\Omega\,$m)\\ \hline
$x_p$ & 2.51 & 0.263 & 2.77 & 2.57 & 2.55 & 0.939\\
$0$ & 4.49 & 0.512 & 5 & 0.500 & 0.501 & 0.185\\
$-x_p$ & 4.74 & 2.49 & 7.23 & 2.57 & 2.55 & 0.939
\end{tabular}
\end{center}

Inserting $N_\uparrow$ and $N_\downarrow$ in (3) reproduces the column $S$. The nonmagnetic peak at $N_d=5$ has become a dip between two peaks, and it remains a dip after thermal averaging.